# The AKLT chain: coupling-coefficient tensors and spin correlations from the transfer matrix: test program

```python
# AKLT spin-1 chain, H = J * sum of P2 over neighbouring pairs, hbar = 1.
# Results under test:
#   P2 = 1/3 + x/2 + x^2/6 with x = S_i.S_j projects on pair spin 2;
#   the valence-bond tensors A[m] are the coefficients <1 m; 1/2 b | 1/2 a>;
#   <Sz_0 Sz_r> = (4/3)(-1/3)^r for r >= 1 in the infinite chain, and
#   (4/3)(q^r + q^(N-r))/(1 + 3 q^N), q = -1/3, on a ring of N sites.
# Basis order: m = +1, 0, -1 for spin 1; up, down for spin 1/2.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy import constants as const
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

coupling_ev = 0.020
spacing_ang = 3.00
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_ang = const.physical_constants["Bohr radius"][0] / const.angstrom

sz = np.diag([1.0, 0.0, -1.0])
s_plus = np.sqrt(2.0) * np.diag([1.0, 1.0], 1)


def site_operator(op, site, n):
    left = sp.identity(3**site, format="csr")
    right = sp.identity(3**(n - site - 1), format="csr")
    return sp.kron(sp.kron(left, sp.csr_matrix(op)), right, format="csr")


def spin_dot(i, j, n):
    zz = site_operator(sz, i, n) @ site_operator(sz, j, n)
    flip = site_operator(s_plus, i, n) @ site_operator(s_plus.T, j, n)
    return (zz + 0.5 * (flip + flip.T)).tocsr()


def hamiltonian(n, ring):
    total = sp.csr_matrix((3**n, 3**n))
    for i in range(n if ring else n - 1):
        x = spin_dot(i, (i + 1) % n, n)
        total = total + sp.identity(3**n) / 3 + x / 2 + x @ x / 6
    return total.tocsr()


# Pair projectors from diagonalizing the squared total spin.
pair_z = np.kron(sz, np.eye(3)) + np.kron(np.eye(3), sz)
pair_p = np.kron(s_plus, np.eye(3)) + np.kron(np.eye(3), s_plus)
total_sq = pair_z @ pair_z + 0.5 * (pair_p @ pair_p.T + pair_p.T @ pair_p)
values, vectors = np.linalg.eigh(total_sq)
projector = {}
for j in range(3):
    chosen = vectors[:, np.abs(values - j * (j + 1)) < 1e-8]
    assert chosen.shape[1] == 2 * j + 1
    projector[j] = chosen @ chosen.T
x_pair = spin_dot(0, 1, 2).toarray()
polynomial = np.eye(9) / 3 + x_pair / 2 + x_pair @ x_pair / 6
assert np.allclose(polynomial, projector[2], atol=1e-12)
x_levels = [np.trace(projector[j] @ x_pair) / (2 * j + 1) for j in range(3)]

# Valence-bond tensors: triplet states by lowering, then a singlet bond.
lower_half = np.array([[0.0, 0.0], [1.0, 0.0]])
lower_pair = np.kron(lower_half, np.eye(2)) + np.kron(np.eye(2), lower_half)
state = np.array([1.0, 0.0, 0.0, 0.0])
triplet = []
for _ in range(3):
    triplet.append((state / np.linalg.norm(state)).reshape(2, 2))
    state = lower_pair @ state
singlet = np.array([[0.0, 1.0], [-1.0, 0.0]]) / np.sqrt(2.0)
tensor = np.array([t @ singlet for t in triplet])
tensor /= np.sqrt(np.einsum("mab,mab->", tensor, tensor) / 2)

half = Rational(1, 2)
coefficients = np.zeros((3, 2, 2))
swapped = np.zeros((3, 2, 2))
for k, m in enumerate([1, 0, -1]):
    for a, ma in enumerate([half, -half]):
        for b, mb in enumerate([half, -half]):
            coefficients[k, a, b] = float(
                clebsch_gordan(1, half, half, m, mb, ma))
            swapped[k, a, b] = float(
                clebsch_gordan(half, 1, half, mb, m, ma))
assert np.allclose(tensor, coefficients, atol=1e-12)
assert np.allclose(tensor, -swapped, atol=1e-12)

# Cartesian components: |m> expanded in |x>, |y>, |z>.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
to_cartesian = np.array([[-1, -1j, 0], [0, 0, np.sqrt(2)],
                         [1, -1j, 0]]) / np.sqrt(2)
cartesian = np.einsum("ma,mij->aij", to_cartesian, tensor)
for a in range(3):
    rotated = pauli[1] @ pauli[a] @ pauli[1] / np.sqrt(3)
    assert np.allclose(cartesian[a], rotated, atol=1e-12)


def chain_tensor(n):
    block = tensor.transpose(1, 0, 2)
    for _ in range(n - 1):
        block = np.einsum("apb,mbc->apmc", block, tensor).reshape(2, -1, 2)
    return block


# Open chains: the zero-energy space is exactly the tensor-product family.
open_kernel = {}
for n in range(2, 6):
    h_open = hamiltonian(n, False).toarray()
    levels = np.linalg.eigvalsh(h_open)
    open_kernel[n] = int(np.sum(np.abs(levels) < 1e-9))
    family = chain_tensor(n).transpose(1, 0, 2).reshape(3**n, 4)
    assert levels[0] > -1e-9
    assert np.linalg.matrix_rank(family, tol=1e-9) == 4
    assert open_kernel[n] == 4
    assert np.allclose(h_open @ family, 0, atol=1e-10)


# Transfer map, with an optional diagonal operator on the site.
def transfer(matrix, weights=(1.0, 1.0, 1.0)):
    return sum(w * t @ matrix @ t.T for w, t in zip(weights, tensor))


m_values = (1.0, 0.0, -1.0)
identity = np.eye(2)
assert np.allclose(transfer(identity), identity)
assert np.allclose(sum(t.T @ t for t in tensor), identity)
for p in pauli:
    assert np.allclose(transfer(p), -p / 3)
assert np.allclose(transfer(identity, m_values), 2 * pauli[2] / 3)
assert np.allclose(transfer(pauli[2], m_values), -2 * identity / 3)
assert np.allclose(transfer(pauli[0], m_values), 0)
assert np.allclose(transfer(pauli[1], m_values), 0)
transfer_matrix = sum(np.kron(t, t) for t in tensor)
transfer_levels = np.sort(np.linalg.eigvals(transfer_matrix).real)[::-1]
assert np.allclose(transfer_levels, [1, -1 / 3, -1 / 3, -1 / 3], atol=1e-10)

# Infinite-chain correlations by repeated application of the map.
bulk = [np.trace(transfer(identity, (1.0, 0.0, 1.0))) / 2]
assert abs(bulk[0] - 2 / 3) < 1e-12
for r in range(1, 7):
    matrix = transfer(identity, m_values)
    for _ in range(r - 1):
        matrix = transfer(matrix)
    bulk.append(np.trace(transfer(matrix, m_values)) / 2)
    assert abs(bulk[r] - 4 / 3 * (-1 / 3)**r) < 1e-12

# Spin content of a neighbouring pair in the infinite chain.
pair_states = chain_tensor(2).transpose(1, 0, 2).reshape(9, 4)
density = pair_states @ pair_states.T / 2
pair_weights = [np.trace(projector[j] @ density) for j in range(3)]
pair_dot = np.trace(x_pair @ density)
assert np.allclose(pair_weights, [1 / 3, 2 / 3, 0], atol=1e-12)
assert abs(pair_dot - 3 * bulk[1]) < 1e-12

# Full spectra of small rings: one zero-energy state only.
ring_gap = {}
for n in (4, 6):
    levels = np.linalg.eigvalsh(hamiltonian(n, True).toarray())
    assert abs(levels[0]) < 1e-9 and levels[1] > 0.1
    ring_gap[n] = levels[1]

# Eight-site ring: diagonalization without any use of the tensors.
n_ring = 8
start = np.random.default_rng(7).normal(size=3**n_ring)
levels, states = eigsh(hamiltonian(n_ring, True), k=4, which="SA",
                       v0=start, ncv=50)
order = np.argsort(levels)
levels, ground = levels[order], states[:, order[0]]
ring_gap[n_ring] = levels[1]
assert abs(levels[0]) < 1e-8 and levels[1] > 0.1
product_state = np.einsum("apa->p", chain_tensor(n_ring))
norm_sq = product_state @ product_state
q = -1 / 3
assert abs(norm_sq - (1 + 3 * q**n_ring)) < 1e-12
overlap = (ground @ product_state)**2 / norm_sq
assert abs(overlap - 1) < 1e-8
ring_exact, ring_formula = [], []
for r in range(1, n_ring):
    zz = site_operator(sz, 0, n_ring) @ site_operator(sz, r, n_ring)
    measured = ground @ (zz @ ground)
    scalar = ground @ (spin_dot(0, r, n_ring) @ ground)
    formula = 4 / 3 * (q**r + q**(n_ring - r)) / (1 + 3 * q**n_ring)
    assert abs(measured - formula) < 1e-7
    assert abs(scalar - 3 * measured) < 1e-7
    ring_exact.append(measured)
    ring_formula.append(formula)

# Correlation length from the transfer spectrum and from the decay itself.
length_ang = -spacing_ang / np.log(abs(transfer_levels[1]))
decay_length = spacing_ang / np.log(abs(bulk[2] / bulk[3]))
assert abs(length_ang - decay_length) < 1e-9
gap_ev = coupling_ev * ring_gap[n_ring]

print(f"coupling J = {coupling_ev:.3f} eV")
print(f"site spacing a = {spacing_ang:.2f} angstrom")
print(f"constant per bond J/3 = {coupling_ev / 3:.6f} eV")
print(f"bilinear coupling J/2 = {coupling_ev / 2:.6f} eV")
print(f"biquadratic coupling J/6 = {coupling_ev / 6:.6f} eV")
for j in range(3):
    print(f"S.S for pair spin {j} = {x_levels[j]:.6f} (hbar^2)")
print(f"A[+1] up,down = {tensor[0, 0, 1]:.6f} (no unit)")
print(f"A[0] up,up = {tensor[1, 0, 0]:.6f} (no unit)")
print(f"A[0] down,down = {tensor[1, 1, 1]:.6f} (no unit)")
print(f"A[-1] down,up = {tensor[2, 1, 0]:.6f} (no unit)")
for n in open_kernel:
    print(f"open chain, {n} sites: zero-energy states = {open_kernel[n]}")
print("transfer eigenvalues =",
      " ".join(f"{v:.6f}" for v in transfer_levels), "(no unit)")
for j in range(3):
    print(f"weight of pair spin {j} = {abs(pair_weights[j]):.6f} (no unit)")
print(f"neighbour <S.S>, infinite chain = {pair_dot:.6f} (hbar^2)")
for r in range(7):
    print(f"infinite chain <Sz_0 Sz_{r}> = {bulk[r]:.6f} (hbar^2)")
for r in range(1, 5):
    print(f"8-site ring <Sz_0 Sz_{r}>: diagonalized {ring_exact[r - 1]:.6f},"
          f" formula {ring_formula[r - 1]:.6f} (hbar^2)")
print(f"8-site ring norm squared of product state = {norm_sq:.6f} (no unit)")
print(f"8-site ring squared overlap = {overlap:.8f} (no unit)")
print(f"8-site ring |ground energy| below 1e-8 J: {abs(levels[0]) < 1e-8}")
for n in ring_gap:
    print(f"{n}-site ring gap = {coupling_ev * ring_gap[n]:.6f} eV")
print(f"8-site ring gap converted = {gap_ev / hartree_ev:.4e} hartree")
print(f"correlation length = {length_ang:.4f} angstrom")
print(f"correlation length converted = {length_ang / bohr_ang:.4f} bohr")
print("all tests passed")
```

Printed output:

```
coupling J = 0.020 eV
site spacing a = 3.00 angstrom
constant per bond J/3 = 0.006667 eV
bilinear coupling J/2 = 0.010000 eV
biquadratic coupling J/6 = 0.003333 eV
S.S for pair spin 0 = -2.000000 (hbar^2)
S.S for pair spin 1 = -1.000000 (hbar^2)
S.S for pair spin 2 = 1.000000 (hbar^2)
A[+1] up,down = 0.816497 (no unit)
A[0] up,up = -0.577350 (no unit)
A[0] down,down = 0.577350 (no unit)
A[-1] down,up = -0.816497 (no unit)
open chain, 2 sites: zero-energy states = 4
open chain, 3 sites: zero-energy states = 4
open chain, 4 sites: zero-energy states = 4
open chain, 5 sites: zero-energy states = 4
transfer eigenvalues = 1.000000 -0.333333 -0.333333 -0.333333 (no unit)
weight of pair spin 0 = 0.333333 (no unit)
weight of pair spin 1 = 0.666667 (no unit)
weight of pair spin 2 = 0.000000 (no unit)
neighbour <S.S>, infinite chain = -1.333333 (hbar^2)
infinite chain <Sz_0 Sz_0> = 0.666667 (hbar^2)
infinite chain <Sz_0 Sz_1> = -0.444444 (hbar^2)
infinite chain <Sz_0 Sz_2> = 0.148148 (hbar^2)
infinite chain <Sz_0 Sz_3> = -0.049383 (hbar^2)
infinite chain <Sz_0 Sz_4> = 0.016461 (hbar^2)
infinite chain <Sz_0 Sz_5> = -0.005487 (hbar^2)
infinite chain <Sz_0 Sz_6> = 0.001829 (hbar^2)
8-site ring <Sz_0 Sz_1>: diagonalized -0.444851, formula -0.444851 (hbar^2)
8-site ring <Sz_0 Sz_2>: diagonalized 0.149909, formula 0.149909 (hbar^2)
8-site ring <Sz_0 Sz_3>: diagonalized -0.054845, formula -0.054845 (hbar^2)
8-site ring <Sz_0 Sz_4>: diagonalized 0.032907, formula 0.032907 (hbar^2)
8-site ring norm squared of product state = 1.000457 (no unit)
8-site ring squared overlap = 1.00000000 (no unit)
8-site ring |ground energy| below 1e-8 J: True
4-site ring gap = 0.006667 eV
6-site ring gap = 0.006957 eV
8-site ring gap = 0.006997 eV
8-site ring gap converted = 2.5713e-04 hartree
correlation length = 2.7307 angstrom
correlation length converted = 5.1603 bohr
all tests passed
```
